# Choosing q steps and fit order for dynamical quadrupoles and octupoles: a program that tests the result

```python
"""Multipoles from the charge induced by a displacement wave, G=0 field removed.

Result under test, for one atom displaced in a one-dimensional insulator:
    F(q) = -i q Z - q^2 Q/2 + i q^3 O/6 + ...
F is the total induced charge per cell and unit displacement; Z, Q, O are its
first, second and third moments about the atom. A fit at q = j h (j = 1..m)
has truncation error B h^s and noise sigma |W| / h^n; their balance gives h.
Model: planes of charge, Hartree electrons, one doubly occupied band.
Atomic units: lengths in bohr, energies in hartree, charge in e.
"""
import numpy as np
from scipy.linalg import eigh

A0, AREA = 6.0, 20.0                 # lattice period, transverse cell area
COUL = 4 * np.pi / AREA              # planar Coulomb kernel is COUL / k^2
ZION = np.array([1.0, 1.0])          # ionic charges of atoms A, B
USR = np.array([1.5, -1.5])          # short-range potential strengths
FRAC = np.array([0.4, 0.0])          # fractional positions
WION, WSR = 0.7, 0.9                 # Gaussian widths of charge, potential
M, NK = 12, 24                       # plane waves -M..M, k points
g = np.arange(-M, M + 1)
DIFF = g[:, None] - g[None, :] + 2 * M


def bands(pot, a, k):
    """Eigenvalues and plane-wave coefficients for an array of k."""
    h = np.repeat(pot[DIFF][None, :, :], len(k), axis=0)
    i = np.arange(2 * M + 1)
    h[:, i, i] += 0.5 * (k[:, None] + 2 * np.pi / a * g) ** 2
    return np.linalg.eigh(h)


def mesh(a):
    return 2 * np.pi / a * ((np.arange(NK) + 0.5) / NK - 0.5)


def ground(a, pos):
    """Self-consistent potential of the periodic crystal."""
    gg = 2 * np.pi / a * np.arange(-2 * M, 2 * M + 1)
    phase = np.exp(-1j * np.outer(pos, gg))
    ion = (ZION @ phase) * np.exp(-0.5 * (gg * WION) ** 2) / a
    short = (USR @ phase) * np.exp(-0.5 * (gg * WSR) ** 2) / a
    kern = np.zeros(len(gg))
    kern[gg != 0] = COUL / gg[gg != 0] ** 2
    dens = ion.copy()
    for _ in range(300):
        pot = short - kern * (ion - dens)
        c = bands(pot, a, mesh(a))[1][:, :, 0]
        new = sum(np.correlate(v, v, "full") for v in c) * 2 / (a * NK)
        change = np.max(np.abs(new - dens))
        dens = dens + 0.7 * (new - dens)
        if change < 1e-13:
            return pot
    raise RuntimeError("ground state not converged")


POS = FRAC * A0
POT = ground(A0, POS)
KPTS = mesh(A0)
E0, C0 = bands(POT, A0, KPTS)
gap = E0[:, 1].min() - E0[:, 0].max()
assert gap > 0.1
padded = np.zeros((NK, 4 * M + 1), complex)
padded[:, M:3 * M + 1] = C0[:, :, 0]
SHIFTED = padded[:, DIFF]            # valence state times exp(iGx)


def response(q, g0=0.0):
    """F for both atoms and the G=G'=0 density response; g0 = kernel at G=0."""
    e1, c1 = bands(POT, A0, KPTS + q)
    d = np.conj(np.transpose(c1[:, :, 1:], (0, 2, 1))) @ SHIFTED
    wt = 4 / (A0 * NK) / (E0[:, 0][:, None] - e1[:, 1:])
    d2 = d.reshape(-1, 2 * M + 1)
    chi0 = d2.conj().T @ (wt.reshape(-1)[:, None] * d2)
    gv = 2 * np.pi / A0 * g
    mom = q + gv
    kern = np.empty(2 * M + 1)
    kern[g != 0] = COUL / mom[g != 0] ** 2
    kern[M] = g0
    ph = -1j * mom[:, None] * np.exp(-1j * np.outer(gv, POS)) / A0
    ion = ph * ZION * np.exp(-0.5 * (mom * WION) ** 2)[:, None]
    short = ph * USR * np.exp(-0.5 * (mom * WSR) ** 2)[:, None]
    lhs = np.eye(2 * M + 1) - chi0 * kern[None, :]
    dens = np.linalg.solve(lhs, chi0 @ (short - kern[:, None] * ion))
    chibar = np.linalg.solve(lhs, chi0)[M, M].real
    return A0 * (ion - dens)[M], chibar


def taylor(q, y, first, terms):
    """Coefficients of q^first, q^(first+2), ... by least squares."""
    top = np.max(q)
    powers = first + 2 * np.arange(terms)
    mat = (q[:, None] / top) ** powers
    return np.linalg.lstsq(mat, y, rcond=None)[0] / top ** powers


def moments(q, f):
    """Z, Q, O from noise-free data with as many terms as nodes."""
    odd = taylor(q, f.imag, 1, len(q))
    even = taylor(q, f.real, 2, len(q))
    return np.array([-odd[0], -2 * even[0], 6 * odd[1]])


nodes8 = np.arange(1, 9)
data3 = np.array([response(x)[0] for x in 0.03 * nodes8])
data4 = np.array([response(x)[0] for x in 0.04 * nodes8])
ref = np.array([moments(0.03 * nodes8, data3[:, s]) for s in (0, 1)])
ref4 = np.array([moments(0.04 * nodes8, data4[:, s]) for s in (0, 1)])
ref_change = np.max(np.abs(ref - ref4))
assert ref_change < 1e-4
assert np.allclose(response(-0.2)[0], response(0.2)[0].conj(), atol=1e-10)
assert abs(ref[:, 0].sum()) < 1e-5

# Berry-phase polarization: displacement gives Z, strain gives the sum of Q.


def centre(pot, a):
    """Centre of the occupied Wannier function, extrapolated in string size."""
    out = []
    for n in (80, 160):
        k = 2 * np.pi / a * (np.arange(n) / n - 0.5)
        c = bands(pot, a, k)[1][:, :, 0]
        nxt = np.vstack([c[1:], np.roll(c[0], -1)[None, :]])
        out.append(-a * np.angle(np.prod(np.sum(c.conj() * nxt, 1))) / (2 * np.pi))
    return (4 * out[1] - out[0]) / 3


du, strain = 0.005, 0.001
z_berry = []
for s in (0, 1):
    step = np.eye(2)[s] * du
    xp, xm = (centre(ground(A0, POS + t), A0) for t in (step, -step))
    z_berry.append(ZION[s] - 2 * (xp - xm) / (2 * du))
frac_centre = []
for sign in (1, -1):
    a = A0 * (1 + sign * strain)
    frac_centre.append(centre(ground(a, FRAC * a), a) / a)
piezo_berry = -2 * (frac_centre[0] - frac_centre[1]) / (2 * strain)
piezo_q = -ref[:, 1].sum() / (2 * A0)
assert np.allclose(z_berry, ref[:, 0], atol=2e-4)
assert abs(piezo_berry - piezo_q) < 3e-4

# One atom displaced in a real-space supercell, long-wave kernel removed.
NC, NPT = 11, 220
LEN = NC * A0
kf = 2 * np.pi * np.fft.fftfreq(NPT, LEN / NPT)
KIN = np.fft.ifft(0.5 * kf[:, None] ** 2 * np.fft.fft(np.eye(NPT), axis=0), axis=0).real
KIN = 0.5 * (KIN + KIN.T)
far = np.abs(kf) > np.pi / A0
KCUT = np.zeros(NPT)
KCUT[far] = COUL / kf[far] ** 2


def supercell(shift):
    """Total charge in Fourier space with atom A of cell 0 shifted."""
    ion, short = np.zeros(NPT, complex), np.zeros(NPT, complex)
    for s in (0, 1):
        x = POS[s] + A0 * np.arange(NC)
        if s == 0:
            x[0] += shift
        ph = np.exp(-1j * np.outer(x, kf)).sum(0) / LEN
        ion += ZION[s] * ph * np.exp(-0.5 * (kf * WION) ** 2)
        short += USR[s] * ph * np.exp(-0.5 * (kf * WSR) ** 2)
    dens = ion.copy()
    for _ in range(200):
        pot = NPT * np.fft.ifft(short - KCUT * (ion - dens)).real
        vec = eigh(KIN + np.diag(pot), subset_by_index=[0, NC - 1])[1]
        new = np.fft.fft(2 * np.sum(vec ** 2, 1)) / LEN
        change = np.max(np.abs(new - dens))
        dens = dens + 0.7 * (new - dens)
        if change < 1e-11:
            return ion - dens
    raise RuntimeError("supercell not converged")


dx = 0.004
f_super = LEN * (supercell(dx) - supercell(-dx)) / (2 * dx) * np.exp(1j * kf * POS[0])
f_bloch = np.array([response(kf[j])[0][0] for j in range(1, 5)])
super_dev = np.max(np.abs(f_super[1:5] - f_bloch))
assert super_dev < 1e-4

# Restoring G=0 divides by the dielectric function.
for q in (0.05, 0.2):
    f, chi = response(q)
    full = response(q, COUL / q ** 2)[0]
    assert np.allclose(full * (1 - COUL / q ** 2 * chi), f, atol=1e-9)
e1, e2 = (1 - COUL / q ** 2 * response(q)[1] for q in (0.01, 0.02))
eps = (4 * e1 - e2) / 3
qn = 0.03 * nodes8
full_b = moments(qn, np.array([response(x, COUL / x ** 2)[0][1] for x in qn]))
assert abs(full_b[0] - ref[1, 0] / eps) < 1e-4
assert abs(full_b[1] - ref[1, 1] / eps) < 1e-3
# A finite kernel left at G=0 changes the octupole first.
w0 = COUL * 1.0
kept = moments(qn, np.array([response(x, w0)[0][1] for x in qn]))
shift_formula = 6 * w0 * (eps - 1) / COUL * ref[1, 0]
shift_o = kept[2] - ref[1, 2]
assert np.allclose(kept[:2], ref[1, :2], atol=1e-5)
assert abs(shift_o - shift_formula) < 1e-3 * max(1, abs(shift_formula))

# Choice of step and order for atom B.
MN, SIG, SIGP = 4, 1e-8, 1e-7
jn = np.arange(1, MN + 1)
rng = np.random.default_rng(7)


def design(kind, p):
    """Weights at h=1, noise power n, bias power s, first omitted power."""
    first, row, fac, n = (2, 0, -2.0, 2) if kind == "Q" else (1, 1, 6.0, 3)
    powers = first + 2 * np.arange(p)
    w = fac * np.linalg.pinv(jn[:, None].astype(float) ** powers)[row]
    nxt = first + 2 * p
    return w, n, nxt - n, nxt


def samples(h):
    return np.array([response(j * h)[0][1] for j in jn])


def part(kind, f):
    return f.real if kind == "Q" else f.imag


TRUE = {"Q": ref[1, 1], "O": ref[1, 2]}


def bias(kind, p, h, f):
    w, n, _, _ = design(kind, p)
    return w @ part(kind, f) / h ** n - TRUE[kind]


def rms(kind, p, h, f, sig):
    w, n, _, _ = design(kind, p)
    return np.hypot(bias(kind, p, h, f), sig * np.linalg.norm(w) / h ** n)


for kind, p, h in (("Q", 2, 0.02), ("O", 3, 0.03)):
    ratio = bias(kind, p, h, samples(h)) / bias(kind, p, h / 2, samples(h / 2))
    assert abs(ratio / 2 ** design(kind, p)[2] - 1) < 0.15

hs = np.geomspace(0.006, 0.12, 30)
scan = [samples(h) for h in hs]


def first_minimum(kind, p, sig):
    """First minimum from small h; later zeros of the bias are accidental."""
    r = [rms(kind, p, h, f, sig) for h, f in zip(hs, scan)]
    i = next((i for i in range(len(r) - 1) if r[i + 1] > r[i]), len(r) - 1)
    return hs[i], r[i]


lo, hi = first_minimum("Q", 2, 1e-8)[1], first_minimum("Q", 2, 1e-6)[1]
noise_exponent = np.log(hi / lo) / np.log(100)
s_q2, n_q2 = design("Q", 2)[2], design("Q", 2)[1]
assert abs(noise_exponent - s_q2 / (s_q2 + n_q2)) < 0.08

qp = 0.04 * nodes8
fp = data4[:, 1] + SIGP * (rng.normal(size=8) + 1j * rng.normal(size=8))
pilot = {"Q": taylor(qp, fp.real, 2, 4), "O": taylor(qp, fp.imag, 1, 4)}
table, chosen = [], {}
for kind, orders in (("Q", (1, 2, 3)), ("O", (2, 3))):
    for p in orders:
        w, n, s, nxt = design(kind, p)
        b = pilot[kind][p] * (w @ jn.astype(float) ** nxt)
        nw = SIG * np.linalg.norm(w)
        h = (n * nw ** 2 / (s * b ** 2)) ** (1 / (2 * (n + s)))
        h = min(h, np.pi / (A0 * MN))
        err = np.hypot(b * h ** s, nw / h ** n)
        table.append((kind, p, h, err))
        if kind not in chosen or err < chosen[kind][2]:
            chosen[kind] = (p, h, err)

final = {}
for kind in ("Q", "O"):
    p, h, err = chosen[kind]
    f = samples(h)
    w, n, _, _ = design(kind, p)
    runs = (part(kind, f) + SIG * rng.normal(size=(4000, MN))) @ w / h ** n
    sampled = np.sqrt(np.mean((runs - TRUE[kind]) ** 2))
    short = rms(kind, p, h / 2, samples(h / 2), SIG)
    long = rms(kind, p, 1.5 * h, samples(1.5 * h), SIG)
    best = first_minimum(kind, p, SIG)
    assert err / 3 < sampled < 3 * err
    assert sampled < short and sampled < long
    assert sampled < 3 * best[1]
    final[kind] = (runs[0], sampled, short, long, best)

# Tensor recovery from ten directions, against direct moments of point charges.
dirs = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0], [1, -1, 0], [1, 0, 1],
                 [1, 0, -1], [0, 1, 1], [0, 1, -1], [1, 1, 1]], float)
dirs /= np.linalg.norm(dirs, axis=1)[:, None]
pts, chg = rng.normal(size=(12, 3)), rng.normal(size=12)
chg -= chg.mean()
line = []
for d in dirs:
    f = np.exp(-1j * np.outer(qn, pts @ d)) @ chg
    line.append(moments(qn, f))
line = np.array(line)
id2 = [(i, j) for i in range(3) for j in range(i, 3)]
id3 = [(i, j, k) for i in range(3) for j in range(i, 3) for k in range(j, 3)]


def multiplicity(t):
    count = [t.count(i) for i in range(3)]
    fact = [1, 1, 2, 6]
    return fact[len(t)] / np.prod([fact[c] for c in count])


tensor_dev, ranks, conds = [], [], []
for ids, col in ((id2, 1), (id3, 2)):
    mat = np.array([[multiplicity(t) * np.prod(d[list(t)]) for t in ids] for d in dirs])
    got = np.linalg.lstsq(mat, line[:, col], rcond=None)[0]
    direct = np.array([chg @ np.prod(pts[:, list(t)], axis=1) for t in ids])
    tensor_dev.append(np.max(np.abs(got - direct)))
    ranks.append(np.linalg.matrix_rank(mat))
    conds.append(np.linalg.cond(mat))
rank_without = np.linalg.matrix_rank(mat[:-1])
assert ranks == [6, 10] and rank_without == 9
assert max(tensor_dev) < 1e-4

print(f"lattice period {A0:.1f} bohr, transverse area {AREA:.1f} bohr^2")
print(f"ionic charges A, B: {ZION[0]:.1f}, {ZION[1]:.1f} e")
print(f"short-range strengths A, B: {USR[0]:.1f}, {USR[1]:.1f} hartree bohr")
print(f"positions A, B: {POS[0]:.2f}, {POS[1]:.2f} bohr")
print(f"widths of ionic charge, short-range potential: {WION}, {WSR} bohr")
print(f"plane waves {2*M+1}, k points {NK}")
print(f"band gap on the k mesh {gap:.4f} hartree; dielectric constant {eps:.5f}")
for s, name in enumerate("AB"):
    print(f"atom {name}: Z = {ref[s,0]:.5f} e, Q = {ref[s,1]:.5f} e bohr, "
          f"O = {ref[s,2]:.4f} e bohr^2")
    print(f"atom {name}: Berry-phase Z = {z_berry[s]:.5f} e")
print(f"largest change of reference moments with step: {ref_change:.1e} (a.u.)")
print(f"sum of Z: {ref[:,0].sum():.1e} e; sum of Q: {ref[:,1].sum():.5f} e bohr")
print(f"piezoelectric coefficient from Q: {piezo_q:.6f} e (1D)")
print(f"piezoelectric coefficient from Berry phase: {piezo_berry:.6f} e (1D)")
print(f"supercell: {NC} cells, largest deviation in F {super_dev:.1e} e/bohr")
print(f"atom B with G=0 kept: slope {full_b[0]:.5f} e, curvature {full_b[1]:.5f} e bohr")
print(f"finite G=0 kernel {w0:.4f} hartree bohr")
print(f"octupole shift B: computed {shift_o:.5f}, formula {shift_formula:.5f} e bohr^2")
print(f"nodes {MN}; production noise {SIG:.0e}, pilot noise {SIGP:.0e} e/bohr")
print(f"pilot nodes {len(qp)}, largest pilot q {qp[-1]:.2f} 1/bohr")
for kind, p, h, err in table:
    unit = "e bohr" if kind == "Q" else "e bohr^2"
    print(f"{kind}, {p} terms: h = {h:.5f} 1/bohr, predicted error {err:.2e} {unit}")
for kind in ("Q", "O"):
    p, h, err = chosen[kind]
    val, sampled, short, long, best = final[kind]
    unit = "e bohr" if kind == "Q" else "e bohr^2"
    print(f"{kind} chosen: {p} terms, h = {h:.5f} 1/bohr, one run {val:.6f} {unit}")
    print(f"{kind} reference {TRUE[kind]:.6f}, sampled rms error {sampled:.2e} {unit}")
    print(f"{kind} rms error at h/2: {short:.2e}, at 1.5h: {long:.2e} {unit}")
    print(f"{kind} scan minimum: h = {best[0]:.5f} 1/bohr, error {best[1]:.2e} {unit}")
print(f"noise exponent for Q, 2 terms: {noise_exponent:.4f}, "
      f"law {s_q2/(s_q2+n_q2):.4f}")
print(f"ten directions: ranks {ranks[0]}, {ranks[1]}; "
      f"condition numbers {conds[0]:.2f}, {conds[1]:.2f}")
print(f"cubic rank without body diagonal: {rank_without}")
print(f"tensor deviations Q, O: {tensor_dev[0]:.1e}, {tensor_dev[1]:.1e} (a.u.)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
lattice period 6.0 bohr, transverse area 20.0 bohr^2
ionic charges A, B: 1.0, 1.0 e
short-range strengths A, B: 1.5, -1.5 hartree bohr
positions A, B: 2.40, 0.00 bohr
widths of ionic charge, short-range potential: 0.7, 0.9 bohr
plane waves 25, k points 24
band gap on the k mesh 0.3931 hartree; dielectric constant 1.70172
atom A: Z = 0.59630 e, Q = 1.10078 e bohr, O = -18.4579 e bohr^2
atom A: Berry-phase Z = 0.59630 e
atom B: Z = -0.59630 e, Q = 0.27911 e bohr, O = -5.3085 e bohr^2
atom B: Berry-phase Z = -0.59630 e
largest change of reference moments with step: 1.8e-08 (a.u.)
sum of Z: -3.9e-13 e; sum of Q: 1.37988 e bohr
piezoelectric coefficient from Q: -0.114990 e (1D)
piezoelectric coefficient from Berry phase: -0.114990 e (1D)
supercell: 11 cells, largest deviation in F 2.6e-07 e/bohr
atom B with G=0 kept: slope -0.35041 e, curvature 0.16401 e bohr
finite G=0 kernel 0.6283 hartree bohr
octupole shift B: computed -2.51061, formula -2.51061 e bohr^2
nodes 4; production noise 1e-08, pilot noise 1e-07 e/bohr
pilot nodes 8, largest pilot q 0.32 1/bohr
Q, 1 terms: h = 0.00422 1/bohr, predicted error 8.42e-05 e bohr
Q, 2 terms: h = 0.02274 1/bohr, predicted error 9.77e-06 e bohr
Q, 3 terms: h = 0.05771 1/bohr, predicted error 3.90e-06 e bohr
O, 2 terms: h = 0.00745 1/bohr, predicted error 8.58e-03 e bohr^2
O, 3 terms: h = 0.02647 1/bohr, predicted error 8.78e-04 e bohr^2
Q chosen: 3 terms, h = 0.05771 1/bohr, one run 0.279105 e bohr
Q reference 0.279106, sampled rms error 4.30e-06 e bohr
Q rms error at h/2: 1.35e-05, at 1.5h: 2.90e-05 e bohr
Q scan minimum: h = 0.05251 1/bohr, error 4.38e-06 e bohr
O chosen: 3 terms, h = 0.02647 1/bohr, one run -5.308118 e bohr^2
O reference -5.308470, sampled rms error 1.01e-03 e bohr^2
O rms error at h/2: 5.31e-03, at 1.5h: 3.79e-03 e bohr^2
O scan minimum: h = 0.02548 1/bohr, error 9.97e-04 e bohr^2
noise exponent for Q, 2 terms: 0.6656, law 0.6667
ten directions: ranks 6, 10; condition numbers 1.63, 3.43
cubic rank without body diagonal: 9
tensor deviations Q, O: 1.6e-12, 3.8e-11 (a.u.)
ALL CHECKS PASSED
```
